# Two-level Hall analysis of nitrogen donors in 6H-SiC: verification in Python

```python
# Result under test: electron densities n(T) of 6H-SiC with equal nitrogen
# densities on the sites h, k1, k2 are fitted by two donor levels whose free
# densities come out as shallow:deep = 1:2, if k1 and k2 lie close in energy,
# NA is well below the density on h, and the data reach low temperatures
# where the h donors freeze out.
# Symbols: N donor densities and NA acceptor density (cm^-3), E ionization
# energies (eV), T temperature (K), Nc band density of states (cm^-3),
# g degeneracy of the neutral donor, f ionized fraction of a donor level.
# The Hall data are synthetic; material parameters are rough typical values.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, least_squares

K_EV = const.k / const.e
MASS = 0.7 * const.m_e
VALLEYS = 3
SITE_N = np.array([1e16, 1e16, 1e16])
SITE_E = np.array([0.081, 0.138, 0.142])
ACCEPTORS = 2e15
NOISE = 0.01
TEMPS = np.geomspace(70.0, 700.0, 40)


def band_density(T):
    return 2e-6 * VALLEYS * (2 * np.pi * MASS * const.k * T / const.h**2)**1.5


def ionized(T, n, E, g=2.0):
    E = np.asarray(E, float).reshape(len(E), -1)
    return 1 / (1 + g * n / band_density(T) * np.exp(E / (K_EV * T)))


def electrons(T, N, E, NA, g=2.0, band_factor=1.0):
    """Root of n + NA = sum N f, by bisection in ln n."""
    T = np.atleast_1d(np.asarray(T, float))
    N = np.asarray(N, float)[:, None]
    E = np.asarray(E, float).reshape(len(N), -1)
    b = g * np.exp(E / (K_EV * T)) / (band_factor * band_density(T))
    low = np.zeros(len(T))
    high = np.full(len(T), np.log(N.sum()))
    for _ in range(54):
        mid = 0.5 * (low + high)
        n = np.exp(mid)
        too_high = n + NA > (N / (1 + b * n)).sum(axis=0)
        high = np.where(too_high, mid, high)
        low = np.where(too_high, low, mid)
    return np.exp(0.5 * (low + high))


def unpack(x):
    m = (len(x) - 1) // 2
    return 1e16 * np.exp(x[:m]), 0.1 * x[m:2 * m], 1e15 * np.exp(x[-1])


def log_model(x, T, g=2.0):
    N, E, NA = unpack(x)
    return np.log(electrons(T, N, E, NA, g))


def log_jacobian(x, T, g=2.0):
    """Derivatives of ln n from implicit differentiation of neutrality."""
    N, E, NA = unpack(x)
    n = electrons(T, N, E, NA, g)
    f = ionized(T, n, E, g)
    charge = N[:, None] * f
    response = charge * (1 - f)
    rows = np.vstack([charge, -0.1 * response / (K_EV * T),
                      np.full((1, len(T)), -NA)])
    return (rows / (n + response.sum(axis=0))).T


def fit(T, n_data, levels=2, g=2.0, start=None):
    if start is not None:
        starts = [start]
    elif levels == 2:
        starts = [[np.log(1.5), np.log(1.5), 0.7, 1.5, 0.0],
                  [np.log(2.0), 0.0, 0.9, 1.7, np.log(3.0)]]
    else:
        starts = [[np.log(3.0), 1.0, 0.0], [np.log(3.0), 1.3, -1.0]]
    lower = [-5.0] * levels + [0.3] * levels + [-8.0]
    upper = [5.0] * levels + [2.5] * levels + [4.0]
    target = np.log(n_data)
    best = None
    for x0 in starts:
        trial = least_squares(lambda x: log_model(x, T, g) - target, x0,
                              jac=lambda x: log_jacobian(x, T, g),
                              bounds=(lower, upper), ftol=1e-12,
                              xtol=1e-12, gtol=1e-12, max_nfev=200)
        if best is None or trial.cost < best.cost:
            best = trial
    N, E, NA = unpack(best.x)
    order = np.argsort(E)
    N, E = N[order], E[order]
    return {"x": best.x, "N": N, "E": E, "NA": NA, "ratio": N[-1] / N[0],
            "rms": np.sqrt(np.mean(best.fun**2)), "chi": np.sum(best.fun**2)}


def log_ratio_error(x, T):
    J = log_jacobian(x, T)
    c = np.array([-1.0, 1.0, 0.0, 0.0, 0.0])
    return NOISE * np.sqrt(c @ np.linalg.inv(J.T @ J) @ c)


# Independent neutrality solution: Fermi integral and explicit donor states.
def electrons_from_states(T):
    kt = K_EV * T
    pref = (1e-6 * VALLEYS * (2 * MASS * const.k * T)**1.5
            / (2 * np.pi**2 * const.hbar**3))

    def band(mu):
        z = np.exp(mu / kt)
        value = quad(lambda y: 2 * y * y / (z + np.exp(y * y)), 0, 7)[0]
        return pref * z * value

    def net_charge(mu):
        total = -band(mu) - ACCEPTORS
        for N, E in zip(SITE_N, SITE_E):
            states = [(0, 0.0), (1, -E), (1, -E)]
            w = [np.exp((mu * count - energy) / kt) for count, energy in states]
            total += N * w[0] / sum(w)
        return total

    return band(brentq(net_charge, -0.6, 0.0, xtol=1e-14))


check_T = np.array([70.0, 100.0, 150.0, 200.0, 300.0, 500.0, 700.0])
n_check = electrons(check_T, SITE_N, SITE_E, ACCEPTORS)
n_states = np.array([electrons_from_states(T) for T in check_T])
degeneracy_error = np.max(np.abs(n_check / n_states - 1))
assert degeneracy_error < 1e-3  # Boltzmann error is of order n/Nc

# Merging k1 and k2: curvature formula against two full solutions.
n_data = electrons(TEMPS, SITE_N, SITE_E, ACCEPTORS)
merged_N = np.array([SITE_N[0], SITE_N[1] + SITE_N[2]])
merged_E = np.array([SITE_E[0], SITE_E[1:].mean()])
n_merged = electrons(TEMPS, merged_N, merged_E, ACCEPTORS)
f = ionized(TEMPS, n_merged, merged_E)
half_split = 0.5 * (SITE_E[2] - SITE_E[1])
extra = (merged_N[1] * 0.5 * (half_split / (K_EV * TEMPS))**2
         * f[1] * (1 - f[1]) * (1 - 2 * f[1]))
predicted = extra / (n_merged + (merged_N[:, None] * f * (1 - f)).sum(axis=0))
actual = np.log(n_data / n_merged)
merge_scale = np.max(np.abs(actual))
assert np.max(np.abs(actual - predicted)) < 0.03 * merge_scale
worst = np.argmax(np.abs(actual))

# Free two-level fit of the noiseless three-level data.
clean = fit(TEMPS, n_data)
single = fit(TEMPS, n_data, levels=1)
assert abs(clean["ratio"] - 2) < 0.05
assert abs(clean["E"][1] - merged_E[1]) < 1e-3
assert clean["rms"] < 0.2 * NOISE
assert single["rms"] > 4 * NOISE
J = log_jacobian(clean["x"], TEMPS)
for i in range(5):
    step = np.zeros(5)
    step[i] = 1e-4
    slope = (log_model(clean["x"] + step, TEMPS)
             - log_model(clean["x"] - step, TEMPS)) / 2e-4
    assert np.allclose(slope, J[:, i], rtol=1e-5, atol=1e-6)

# Repeated synthetic measurements with random scatter.
rng = np.random.default_rng(6)
runs = []
for _ in range(150):
    noisy = n_data * np.exp(NOISE * rng.standard_normal(len(TEMPS)))
    runs.append(fit(TEMPS, noisy, start=clean["x"]))
ratios = np.array([r["ratio"] for r in runs])
chi_mean = np.mean([r["chi"] for r in runs]) / NOISE**2 / (len(TEMPS) - 5)
linear_error = log_ratio_error(clean["x"], TEMPS)
spread = np.std(np.log(ratios), ddof=1)
assert 0.7 < spread / linear_error < 1.4
assert 0.85 < chi_mean < 1.15
assert abs(np.median(ratios) - 2) < 0.5 * np.std(ratios) + 0.02

# Same number of points, but no low temperatures.
warm_error = log_ratio_error(clean["x"], np.geomspace(200.0, 700.0, 40))
assert warm_error > 2 * linear_error

# Other populations and wider splittings.
populations = {}
for label, weights in [("1 : 0.5 : 1.5", (1, 0.5, 1.5)),
                       ("1 : 1.5 : 0.5", (1, 1.5, 0.5)),
                       ("1.5 : 0.75 : 0.75", (1.5, 0.75, 0.75))]:
    N = 1e16 * np.array(weights)
    populations[label] = fit(TEMPS, electrons(TEMPS, N, SITE_E, ACCEPTORS))
    assert abs(populations[label]["ratio"] - (N[1] + N[2]) / N[0]) < 0.06
splits = {}
for split in (0.010, 0.020, 0.040, 0.060):
    E = np.array([SITE_E[0], 0.140 - split / 2, 0.140 + split / 2])
    splits[split] = fit(TEMPS, electrons(TEMPS, SITE_N, E, ACCEPTORS))
assert abs(splits[0.060]["ratio"] - 2) > 0.3

# Effects neglected by the simple model, put into the data one at a time;
# donor overlap is only estimated, with an isotropic mass.
hall_factor = 1 + 0.2 * np.log(700 / TEMPS) / np.log(10)
vo_h = 2 + 4 * np.exp(-0.013 / (K_EV * TEMPS))
vo_k = 2 + 4 * np.exp(-0.060 / (K_EV * TEMPS))
n_vo = electrons(TEMPS, SITE_N, SITE_E, ACCEPTORS, np.array([vo_h, vo_k, vo_k]))
n_band = electrons(TEMPS, SITE_N, SITE_E, ACCEPTORS, band_factor=2.0)
n_coul = n_data.copy()
for _ in range(25):
    ions = 1e6 * (n_coul + 2 * ACCEPTORS)
    lowering = const.e * ions**(1 / 3) / (4 * np.pi * const.epsilon_0 * 10.0)
    n_coul = electrons(TEMPS, SITE_N, SITE_E[:, None] - lowering, ACCEPTORS)
neglected = {"Hall factor 1.2 to 1.0": fit(TEMPS, n_data / hall_factor),
             "valley-orbit states": fit(TEMPS, n_vo),
             "band density doubled": fit(TEMPS, n_band),
             "Coulomb lowering": fit(TEMPS, n_coul)}
repaired = fit(TEMPS, n_vo, g=np.array([vo_h, vo_k]))
assert abs(repaired["ratio"] - 2) < 0.05
spacing = 1e7 * SITE_N.sum()**(-1 / 3)
radius = 1e9 * const.hbar / np.sqrt(2 * MASS * SITE_E[0] * const.e)


def show(label, r):
    print(f"{label}: ratio {r['ratio']:.3f}, E {1e3*r['E'][0]:.1f} and "
          f"{1e3*r['E'][1]:.1f} meV, rms {100*r['rms']:.3f} %")


print("site densities h, k1, k2 (cm^-3):", *[f"{v:.1e}" for v in SITE_N])
print("site energies h, k1, k2 (meV):", *[f"{1e3*v:.0f}" for v in SITE_E])
print(f"acceptor density: {ACCEPTORS:.1e} cm^-3")
print(f"band mass {MASS/const.m_e:.2f} m_e, valleys {VALLEYS}, "
      f"Nc(300 K) {band_density(300.0):.3e} cm^-3")
print(f"temperatures: {len(TEMPS)} from {TEMPS[0]:.0f} to {TEMPS[-1]:.0f} K")
n_fit = np.exp(log_model(clean["x"], check_T))
f_check = ionized(check_T, n_check, SITE_E)
for i, T in enumerate(check_T):
    print(f"T {T:.0f} K: n {n_check[i]:.4e} cm^-3, two-level fit "
          f"{100*(n_fit[i]/n_check[i]-1):+.3f} %, f(h,k1,k2) "
          f"{f_check[0,i]:.3g} {f_check[1,i]:.3g} {f_check[2,i]:.3g}")
print(f"largest Boltzmann error in n: {100*degeneracy_error:.4f} %")
print(f"largest merging change in n: {100*actual[worst]:+.3f} % at "
      f"{TEMPS[worst]:.0f} K, formula {100*predicted[worst]:+.3f} %")
show("two-level fit, no scatter", clean)
print(f"fitted densities: shallow {clean['N'][0]:.4e}, deep "
      f"{clean['N'][1]:.4e}, acceptors {clean['NA']:.4e} cm^-3")
print(f"one-level fit: E {1e3*single['E'][0]:.1f} meV, "
      f"rms {100*single['rms']:.1f} %")
print(f"scatter {100*NOISE:.0f} %, {len(runs)} runs: ratio mean "
      f"{ratios.mean():.3f}, median {np.median(ratios):.3f}, "
      f"standard deviation {ratios.std(ddof=1):.3f}")
print(f"mean reduced chi-square: {chi_mean:.3f}")
print(f"error of ln(ratio): runs {spread:.4f}, linear estimate "
      f"{linear_error:.4f}, only 200 to 700 K {warm_error:.3f}")
for label, r in populations.items():
    show("populations " + label, r)
for split, r in splits.items():
    show(f"k1-k2 splitting {1e3*split:.0f} meV", r)
for label, r in neglected.items():
    show("neglected " + label, r)
show("valley-orbit states also in the fit", repaired)
print(f"Coulomb lowering: {1e3*lowering[0]:.2f} meV at 70 K, "
      f"{1e3*lowering[-1]:.2f} meV at 700 K")
print(f"donor spacing {spacing:.1f} nm, h-donor decay length {radius:.2f} nm, "
      f"overlap exp(-2R/a) {np.exp(-2*spacing/radius):.1e}")
print("no test failed")
```

Printed output:

```
site densities h, k1, k2 (cm^-3): 1.0e+16 1.0e+16 1.0e+16
site energies h, k1, k2 (meV): 81 138 142
acceptor density: 2.0e+15 cm^-3
band mass 0.70 m_e, valleys 3, Nc(300 K) 4.409e+19 cm^-3
temperatures: 40 from 70 to 700 K
T 70 K: n 1.4513e+13 cm^-3, two-level fit -0.036 %, f(h,k1,k2) 0.201 1.99e-05 1.02e-05
T 100 K: n 8.7416e+14 cm^-3, two-level fit +0.015 %, f(h,k1,k2) 0.287 0.000538 0.000338
T 150 K: n 5.7361e+15 cm^-3, two-level fit -0.002 %, f(h,k1,k2) 0.721 0.0304 0.0225
T 200 K: n 1.1707e+16 cm^-3, two-level fit -0.023 %, f(h,k1,k2) 0.903 0.255 0.213
T 300 K: n 2.3840e+16 cm^-3, two-level fit +0.025 %, f(h,k1,k2) 0.976 0.816 0.792
T 500 K: n 2.7665e+16 cm^-3, two-level fit -0.011 %, f(h,k1,k2) 0.996 0.986 0.984
T 700 K: n 2.7914e+16 cm^-3, two-level fit -0.012 %, f(h,k1,k2) 0.999 0.997 0.996
largest Boltzmann error in n: 0.0047 %
largest merging change in n: +0.108 % at 180 K, formula +0.108 %
two-level fit, no scatter: ratio 1.997, E 81.0 and 140.0 meV, rms 0.019 %
fitted densities: shallow 1.0007e+16, deep 1.9986e+16, acceptors 1.9959e+15 cm^-3
one-level fit: E 103.8 meV, rms 15.7 %
scatter 1 %, 150 runs: ratio mean 1.992, median 1.993, standard deviation 0.021
mean reduced chi-square: 1.012
error of ln(ratio): runs 0.0103, linear estimate 0.0114, only 200 to 700 K 6.142
populations 1 : 0.5 : 1.5: ratio 1.998, E 81.0 and 141.0 meV, rms 0.014 %
populations 1 : 1.5 : 0.5: ratio 1.998, E 81.0 and 139.0 meV, rms 0.014 %
populations 1.5 : 0.75 : 0.75: ratio 0.998, E 81.0 and 140.0 meV, rms 0.010 %
k1-k2 splitting 10 meV: ratio 1.983, E 81.1 and 139.9 meV, rms 0.118 %
k1-k2 splitting 20 meV: ratio 1.929, E 81.6 and 139.7 meV, rms 0.455 %
k1-k2 splitting 40 meV: ratio 1.612, E 84.9 and 140.9 meV, rms 1.550 %
k1-k2 splitting 60 meV: ratio 0.912, E 90.6 and 154.6 meV, rms 2.224 %
neglected Hall factor 1.2 to 1.0: ratio 2.339, E 82.6 and 143.9 meV, rms 1.375 %
neglected valley-orbit states: ratio 2.266, E 76.1 and 137.1 meV, rms 1.827 %
neglected band density doubled: ratio 1.615, E 76.4 and 130.8 meV, rms 2.422 %
neglected Coulomb lowering: ratio 1.922, E 78.3 and 136.5 meV, rms 0.253 %
valley-orbit states also in the fit: ratio 1.996, E 81.0 and 140.0 meV, rms 0.020 %
Coulomb lowering: 2.29 meV at 70 K, 4.57 meV at 700 K
donor spacing 32.2 nm, h-donor decay length 0.82 nm, overlap exp(-2R/a) 7.9e-35
no test failed
```
